\section*{Trap Depth from Capture and Emission Times in a Gate Stack}

\section*{The problem}

An oxide trap in an n-channel transistor captures an electron, holds it, and releases it. While it is filled, its charge raises the threshold voltage; many such traps give a bias instability. At each gate voltage $V_G$ one records the mean time $\tau_c$ that the trap stays empty before a capture and the mean time $\tau_e$ that it stays filled before an emission. The task is to find the trap's distance $x$ from the silicon from these times. ``Depth'' means this distance; the energetic position of the level is a separate quantity, found in part (d).

The stack is silicon, SiO$_2$ of thickness $t_1$, HfO$_2$ of thickness $t_2$, and a metal gate, with $t=t_1+t_2$. Source, drain and body are grounded, so the channel is in equilibrium with Fermi level $E_F$. The elementary charge is $q>0$, and the potential $\phi$ is zero in the neutral silicon bulk. The empty trap has one spin state and the filled trap two. Layers are laterally uniform. Until part (g) the trap exchanges electrons with the channel alone.

\section*{(a) From times to occupancy}

\emph{Relate $\tau_c/\tau_e$ to the probabilities $P_0$ (empty) and $P_1$ (filled), without assuming a rate model.}

\textbf{Solution.} In a long stationary record, captures and emissions alternate, so their numbers differ by at most one. With $N$ of each, the total empty time is $N\tau_c$ and the total filled time is $N\tau_e$. Their ratio is the ratio of the probabilities:
\begin{equation}
\frac{\tau_c}{\tau_e}=\frac{P_0}{P_1}.
\label{eq:occ}
\end{equation}
The dwell times need not be exponentially distributed. The relation therefore also covers a trap with several configurations in each charge state.

\section*{(b) Detailed balance for multiphonon transitions}

\emph{Capture and emission exchange energy with many phonons. Find $\tau_c/\tau_e$ when phonons and channel electrons share the temperature $T$.}

\textbf{Solution.} Let $E_{0m}$ and $E_{1n}$ be the energies of the vibrational states $m$ of the empty and $n$ of the filled trap, spin not counted. An electron from a band state of energy $E$ can be captured in the transition $m\to n$ if
\begin{equation}
E+E_{0m}=E_{1n}.
\label{eq:energy}
\end{equation}
By the golden rule, the transition and its reverse have the same squared matrix element, hence the same microscopic rate $w$. Let the vibrations be thermal before each transition:
\begin{equation}
p_{0m}=\frac{e^{-E_{0m}/kT}}{Z_0},\quad p_{1n}=\frac{e^{-E_{1n}/kT}}{Z_1},\quad E_T\equiv-kT\ln\frac{Z_1}{Z_0},
\end{equation}
where $Z_0$ and $Z_1$ are the normalising sums. Inserting \eqref{eq:energy} in $p_{1n}$ gives
\begin{equation}
p_{1n}=\frac{e^{-E_{0m}/kT}e^{-E/kT}}{Z_1}
=p_{0m}\frac{Z_0}{Z_1}e^{-E/kT}=p_{0m}\,e^{(E_T-E)/kT}.
\end{equation}
The Fermi function $f=1/(1+e^{(E-E_F)/kT})$ obeys $1-f=f\,e^{(E-E_F)/kT}$. The product is
\begin{equation}
p_{1n}(1-f)=p_{0m}\,f\,e^{(E_T-E_F)/kT},
\label{eq:pair}
\end{equation}
from which $E$ has cancelled. An empty trap can capture either spin; a filled trap emits the one spin it holds. Summing over band states of one spin and over vibrational pairs,
\begin{equation}
\frac1{\tau_c}=2\sum p_{0m}f\,w,\qquad
\frac1{\tau_e}=\sum p_{1n}(1-f)\,w=\frac{1}{2\tau_c}\,e^{(E_T-E_F)/kT},
\end{equation}
and therefore
\begin{equation}
\boxed{\frac{\tau_c}{\tau_e}=\frac12\exp\frac{E_T-E_F}{kT}}
\label{eq:ratio}
\end{equation}

The tunnelling factor and the vibrational overlaps sit in $w$. They set both times and drop out of the ratio. The level $E_T$ is a free-energy difference. If the minima of the two vibrational energy curves differ by $\Delta E$ and $z_0,z_1$ are the partition sums counted from the minima, then $E_T=\Delta E-kT\ln(z_1/z_0)$. With several configurations per charge state, equilibrium gives $P_0/P_1=Z_0/(2Z_1e^{E_F/kT})$, the sums running over all of them. By \eqref{eq:occ} this is again \eqref{eq:ratio}.

A one-mode model shows what cancels. Take $\hbar\omega=60$ meV in the empty state and $48$ meV in the filled state, $\Delta E=30$ meV, $E_F=10$ meV, and a band of states with $E>0$ (pairs that need exactly $E=0$, such as $m=n=2$, are not counted) whose coupling grows as $e^{E/0.3\,\mathrm{eV}}$ up to $2$ eV. For an oscillator $z=1/[2\sinh(\hbar\omega/2kT)]$, so at $300$ K ($kT=25.85$ meV) $\ln(z_1/z_0)=0.299$, and \eqref{eq:ratio} gives
\begin{equation}
\ln\frac{\tau_c}{\tau_e}=-0.693+\frac{30-10}{25.85}-0.299=-0.218 .
\end{equation}
The rates themselves follow from summing squared overlaps, obtained by diagonalising the displaced oscillator in the basis of the undisplaced one. Raising the relaxation energy on the empty-state curve from $10$ to $20$ quanta of $60$ meV lowers the capture rate $93$-fold; the logarithm stays at $-0.218$.

The common temperature is essential. In the same model with $10$ quanta, electrons at $450$ K and a lattice at $300$ K, the logarithm is $-1.34$: the cancellation of $E$ in \eqref{eq:pair} is lost.

\section*{(c) The effect of the gate voltage}

\emph{Let the level move rigidly with the local potential, $E_T=E_T^0-q\phi(x)$. Find the slope of $\ln(\tau_c/\tau_e)$ with $V_G$.}

\textbf{Solution.} Let $\psi_s$ be the potential at the silicon surface and $V_{ox}$ the further rise across the oxide. In an oxide without charge, $\varepsilon\,d\phi/dx$ is constant. Integrating over the whole oxide fixes the constant as $C_{ox}V_{ox}$, with $1/C_{ox}=\int_0^t dx'/\varepsilon$ per unit area. Integrating to the trap gives
\begin{equation}
\phi(x)=\psi_s+sV_{ox},\qquad s=C_{ox}\int_0^x\frac{dx'}{\varepsilon(x')} .
\label{eq:phi}
\end{equation}
Fixed oxide charge adds a potential that vanishes at both oxide boundaries and, since Poisson's equation is linear in the oxide, does not depend on $V_G$. This added potential shifts the level but contributes nothing to its derivative. Fixed charge can still change the slope at a given $V_G$ by changing $\psi_s$ and with it the response $d\psi_s/dV_G$. With $\Phi$ the work-function difference, gate minus silicon,
\begin{equation}
V_G=\Phi/q+\psi_s+V_{ox}.
\label{eq:vg}
\end{equation}
Define $\beta=d\psi_s/dV_G$. Equation \eqref{eq:vg} gives $dV_{ox}/dV_G=1-\beta$. Define also the dimensionless slope
\begin{equation}
S\equiv-\frac{kT}{q}\frac{d}{dV_G}\ln\frac{\tau_c}{\tau_e}.
\end{equation}
Since $E_F$ is fixed by the grounded contacts, \eqref{eq:ratio} and \eqref{eq:phi} give
\begin{equation}
S=-\frac1q\frac{dE_T}{dV_G}=\frac{d\phi(x)}{dV_G}=\beta+s(1-\beta).
\end{equation}
Subtracting from one,
\begin{equation}
1-S=1-\beta-s(1-\beta)=(1-s)(1-\beta).
\label{eq:S}
\end{equation}
The gate charge per area is $Q_G=C_{ox}V_{ox}$ plus a constant from fixed charge. The gate capacitance is then $C_g=dQ_G/dV_G=C_{ox}(1-\beta)$, and
\begin{equation}
\boxed{1-S=(1-s)\,\frac{C_g}{C_{ox}}}
\label{eq:main}
\end{equation}
A positive gate step lowers the level, so $\tau_c/\tau_e$ falls. A trap at the silicon surface has $s=0$ and $S=\beta$, not zero, because its potential follows $\psi_s$. A trap at the gate has $S=1$.

Equation \eqref{eq:main} requires that charge trapped elsewhere in the oxide does not follow $V_G$ during the measurement, and that the configurations of this trap hold their charge at the same place.

\section*{(d) Reading the depth}

\emph{Invert the slope for $x$, and say where the energetic position of the level is found.}

\textbf{Solution.} From \eqref{eq:main},
\begin{equation}
s=1-(1-S)\frac{C_{ox}}{C_g}.
\label{eq:s}
\end{equation}
The integral in \eqref{eq:phi} is $x/\varepsilon_1$ in the first layer and $t_1/\varepsilon_1+(x-t_1)/\varepsilon_2$ in the second, so
\begin{equation}
x=\begin{cases}
s\,\varepsilon_1/C_{ox}, & s\le C_{ox}t_1/\varepsilon_1,\\[2pt]
t_1+\varepsilon_2\left(s/C_{ox}-t_1/\varepsilon_1\right), & \text{otherwise.}
\end{cases}
\label{eq:x}
\end{equation}
The slope thus measures an electrical depth, in which a nanometre of HfO$_2$ counts less than one of SiO$_2$. For a single dielectric and $\beta\to0$ the result reduces to $x=St$. In the limit $\beta\to1$, $dS/ds=1-\beta$ vanishes and the slope no longer tells depths apart. Below threshold $\beta$ is large but stays under one, because the depletion layer has a capacitance of its own. In the example of part (f) it reaches about $0.89$, so a given error in $S$ causes about eight times the depth error it causes at $0.9$ V.

The energetic position comes from the ratio itself. Where $\tau_c=\tau_e$, \eqref{eq:ratio} gives $E_T-E_F=kT\ln2$, and $E_T^0=E_F+kT\ln2+q\phi(x)$ follows once $\phi(x)$ has been found from $x$, $\psi_s$, $V_{ox}$ and the potential of any fixed charge.

\section*{(e) The response of the silicon}

\emph{If $C_g$ has not been measured, $\beta$ must be calculated. Do so for p-type silicon with Boltzmann carriers.}

\textbf{Solution.} Let $n_0,p_0$ be the bulk densities, $N_A=p_0-n_0$ the doping, and $v=kT/q$. Poisson's equation is
\begin{equation}
\varepsilon_s\frac{d^2\phi}{dx^2}=q\left(N_A+n_0e^{\phi/v}-p_0e^{-\phi/v}\right).
\end{equation}
Multiplying by $d\phi/dx$ and integrating from the bulk, where $\phi$ and its derivative vanish, gives the surface field $F_s$:
\begin{equation}
\frac{\varepsilon_sF_s^2}{2}=q\left[N_A\psi_s+n_0v(e^{\psi_s/v}-1)+p_0v(e^{-\psi_s/v}-1)\right].
\end{equation}
Differentiating with respect to $\psi_s$ and dividing by $F_s$ gives the silicon capacitance
\begin{equation}
C_s=\frac{d(\varepsilon_sF_s)}{d\psi_s}=\frac{q}{F_s}\left(N_A+n_0e^{\psi_s/v}-p_0e^{-\psi_s/v}\right).
\label{eq:cs}
\end{equation}
Without fixed charge, $C_{ox}V_{ox}=\varepsilon_sF_s$. Differentiating \eqref{eq:vg} then gives $1=\beta(1+C_s/C_{ox})$, or
\begin{equation}
\beta=\frac{C_{ox}}{C_{ox}+C_s}.
\end{equation}

\section*{(f) A numerical case}

\emph{Take $t_1=1.0$ nm, $t_2=4.0$ nm, relative permittivities $3.9$, $20$ and $11.7$ (silicon), $N_A=5\times10^{17}$ cm$^{-3}$ and $T=300$ K. The trap lies at $x=0.6$ nm, with its level $0.20$ eV above the silicon band edge at flat band. Find the time ratio, then recover $x$ from it.}

\textbf{Solution.} The equivalent oxide thickness is $\varepsilon_1/C_{ox}=1.0+4.0\times3.9/20=1.78$ nm, so $C_{ox}=1.94\ \mu$F/cm$^2$ and $s=0.6/1.78=0.337$. Band densities of $2.9$ and $3.1\times10^{19}$ cm$^{-3}$ and a gap of $1.12$ eV put the bulk band edge $1.013$ eV above $E_F$. The gate Fermi level is chosen $0.30$ eV below the silicon band edge when vacuum levels are aligned, so $\Phi/q=0.30-1.013=-0.713$ V.

At $V_G=0.9$ V, solving \eqref{eq:vg} numerically for $\psi_s$ gives $\psi_s=1.050$ V and $V_{ox}=0.563$ V. The surface electron density is $2.9\times10^{19}e^{(1.050-1.013)/0.02585}\approx1.2\times10^{20}$ cm$^{-3}$, and $F_s=C_{ox}V_{ox}/\varepsilon_s\approx1.05$ MV/cm. Equation \eqref{eq:cs} then gives $C_s\approx18\ \mu$F/cm$^2$, and with unrounded values $\beta=0.0963$. Hence
\begin{equation}
1-S=0.663\times0.904=0.599,\qquad S=0.401,
\end{equation}
and the slope of the logarithm is $-0.401/0.02585=-15.5$ V$^{-1}$. The level lies at $1.013+0.20-1.050-0.337\times0.563\approx-0.027$ eV from $E_F$. The same steps at other voltages give:
\begin{center}
\begin{tabular}{cccccc}
$V_G$ (V) & $\beta$ & $S$ & $E_T-E_F$ (meV) & $\tau_c/\tau_e$ & $P_1$\\
0.5 & 0.433 & 0.624 & 158 & 226 & 0.004\\
0.7 & 0.157 & 0.441 & 57 & 4.54 & 0.18\\
0.8 & 0.119 & 0.416 & 14 & 0.869 & 0.54\\
0.9 & 0.096 & 0.401 & $-27$ & 0.179 & 0.85\\
1.0 & 0.081 & 0.391 & $-66$ & 0.0388 & 0.96
\end{tabular}
\end{center}
Between $0.5$ and $1.0$ V the equilibrium occupancy goes from almost zero to almost one. This is the trap's part in the bias instability; how fast it gets there depends on the separate times, which the ratio does not give.

Now treat the ratios at $0.8$ and $1.0$ V as data:
\begin{equation}
S\approx0.02585\times\frac{\ln(0.869/0.0388)}{0.2}=0.402,\qquad
s=1-\frac{0.598}{0.904}=0.338,
\end{equation}
so $x=0.338\times1.78=0.60$ nm. The rule $x=St$ would give $0.401\times5.0=2.0$ nm and place the trap in the wrong layer. Electrical thickness with $\beta$ ignored gives $0.401\times1.78=0.71$ nm.

For the energy, $\tau_c=\tau_e$ requires $E_T-E_F=17.9$ meV, reached at about $0.79$ V. There $\phi(x)=1.195$ V, and the level at flat band lies $0.018+1.195-1.013=0.20$ eV above the band edge.

Counting sets a limit. For exponential dwell times the mean of $N$ has relative variance $1/N$, so $\ln(\tau_c/\tau_e)$ has standard deviation $\sqrt{2/N}$ for large $N$, or $0.071$ for $N=400$. Two such points $0.2$ V apart give $S$ an error of $0.02585\times\sqrt2\times0.071/0.2=0.013$. The depth error is $1.78\times0.013/0.904\approx0.025$ nm.

\section*{(g) Where the reading fails}

\emph{Find the slope for a trap that exchanges electrons with the gate alone, and size the other neglected effects.}

\textbf{Solution.} The gate Fermi level is $E_F-qV_G$. Part (b) applies with this level in place of $E_F$:
\begin{equation}
\ln\frac{\tau_c}{\tau_e}=-\ln2+\frac{E_T-E_F+qV_G}{kT},\qquad
\frac{d}{dV_G}\ln\frac{\tau_c}{\tau_e}=+\frac{q}{kT}(1-S).
\end{equation}
Here $S$ stands for $d\phi(x)/dV_G=\beta+s(1-\beta)$, which for this trap is no longer the measured slope times $-kT/q$. The slope changes sign; in the example it would be $0.599/0.02585=+23.2$ V$^{-1}$. The sign of the measured slope thus tells which of the two reservoirs is at work when one dominates both capture and emission.

To compare the reservoirs, weight emission into an empty state of energy $E$ by
\begin{equation}
\exp\left[-2\int\kappa\,dx'-\frac{(\lambda+E-E_T)^2}{4\lambda kT}\right],\quad
\kappa=\frac{\sqrt{2m(U-E)}}{\hbar},
\end{equation}
and integrate over $E$. The second term is the classical multiphonon barrier with reorganisation energy $\lambda=2$ eV. The oxide band edge $U(x')$ follows the potential, with offsets from silicon of $3.1$ eV (SiO$_2$) and $1.5$ eV (HfO$_2$); the masses are $0.5$ and $0.2$ electron masses, and the metal is given $30$ times the channel's density of states. At $0.9$ V, emission to the gate is $0.006$ of emission to the channel for the trap at $0.6$ nm. For a trap at $2.0$ nm with its level at the same energy, the factor is $10^7$ in favour of the gate. Applying \eqref{eq:ratio} to each reservoir with its own Fermi level shows that the gate-to-channel ratio for capture is the one for emission times $e^{-qV_G/kT}\approx10^{-15}$. In this model the first trap therefore exchanges electrons mainly with the channel, and \eqref{eq:main} serves it. The margin is narrow: its gate share rises to $0.02$ at $1.0$ V, and at $0.9$ V the two emission rates are equal near $x=0.8$ nm, so for a level at this energy \eqref{eq:main} fails before the HfO$_2$ is reached. The second captures from the channel and emits to the gate, so neither slope formula holds for it. Such exponents are sensitive to masses and offsets, so these are orders of magnitude.

The calculated $\beta$ is a weaker point. If the real value is $\beta_r$ and $\beta$ is used in \eqref{eq:s}, then $1-S=(1-s)(1-\beta_r)$ gives a depth error
\begin{equation}
\delta x=\frac{\varepsilon_1}{C_{ox}}\,(1-s)\,\frac{\beta_r-\beta}{1-\beta},
\label{eq:err}
\end{equation}
as long as the reading stays in the SiO$_2$. The surface density found above exceeds the band density, so Boltzmann statistics fail. Fermi--Dirac electrons give $\beta_r=0.138$ and $\delta x=1.78\times0.663\times0.041/0.904\approx0.05$ nm. Confinement matters more. One subband in a triangular well (mass $0.916$ across the well, two valleys of mass $0.19$ in the plane, field from the depletion charge plus half the inversion charge) gives $\beta_r\approx0.21$ and $\delta x\approx0.15$ nm. This simple well understates the effect: solving the Schr\"odinger and Poisson equations self-consistently gives about $0.25$ and $0.20$ nm. A measured $C_g$ removes both errors, because \eqref{eq:main} assumes no model of the silicon.

A drain bias of $0.05$ V lowers the local electron Fermi level by at most $0.05$ eV. The surface potential rises by no more than $0.05$ V in response and lowers $E_T$ in part, so $\ln(\tau_c/\tau_e)$ rises by at most $0.05/0.02585=1.9$. This can displace the energetic reading. It also changes the slope. A constant shift reduces the inversion charge and raises the local $\beta$: a full $0.05$ eV takes $S$ from $0.401$ to $0.408$ at $0.9$ V, about $0.014$ nm in depth, and from $0.62$ to $0.77$ at $0.5$ V. A shift that varies with $V_G$ adds a further term.

At $398$ K and the same $V_G=0.9$ V, with band densities scaled as $T^{3/2}$ and the gap and gate work function held fixed, $\beta=0.120$, $S=0.417$ and the slope is $-12.1$ V$^{-1}$. It falls by less than the factor $300/398$ because $\beta$ has grown.

The parameters are rough values for a high-permittivity stack; $4$ nm of HfO$_2$ is thick for a scaled logic gate, where about $2$ nm is nearer the mark. A thinner layer strengthens exchange with the gate and narrows the range of traps for which \eqref{eq:main} holds. With $2$ nm of HfO$_2$ the rate estimate above puts equal emission to gate and channel near $x=0.3$ nm at $0.9$ V. The trap at $0.6$ nm would then emit to the gate, and \eqref{eq:main} would not give its depth. The fields at $0.9$ V are $3.2$ MV/cm in SiO$_2$ and $0.6$ MV/cm in HfO$_2$, below rough breakdown fields of $10$ and a few MV/cm. Real small transistors also break lateral uniformity: discrete dopants make the local $\beta$ differ from the device average that $C_g$ measures. By \eqref{eq:err}, a local difference of $0.05$ moves the depth by about $0.07$ nm in this example. The trapped electron also repels the channel electrons beneath it, which raises the local $\beta$ even without discrete dopants. A classical mean-field estimate for this example makes the depth read about $0.04$ nm too large at $0.9$ V, and a measured $C_g$ does not remove this error.
